# Splitting Two Planar Dielectrics into More Layers Does Not Raise Capacitance: verification in Python

```python
# RESULT UNDER TEST: for planar linear dielectrics with fixed total thicknesses
# t1, t2 and fixed relative permittivities k1, k2, the capacitance per area is
#   C/A = eps0 / S,   S = t1/k1 + t2/k2,
# whatever the number N of repeated pairs, their order or their division.
# Units: nm, V, uF/cm2, uC/cm2 (field: 1 V/nm = 10 MV/cm).
# Also tested: bound interface charge, leaky layers, non-planar arrangements,
# intermixed interfaces and cylindrical electrodes.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_bvp

EPS = sc.epsilon_0 * 1e9 * 100          # eps0 in uF/cm2 * nm
t1, k1 = 6.0, 38.0                      # ZrO2, rough typical permittivity
t2, k2 = 1.0, 9.0                       # Al2O3, rough typical permittivity
bias = 0.55                             # V across the capacitor
S = t1 / k1 + t2 / k2
C_series = EPS / S
repeats = (1, 2, 4)
rng = np.random.default_rng(3)


def stack(n, alumina_first=False):
    th, ks = [t1 / n, t2 / n], [k1, k2]
    if alumina_first:
        th, ks = th[::-1], ks[::-1]
    return np.array(th * n), np.array(ks * n)


def sheet_model(th, ks, plate_charge=1.0):
    """Layer fields from Coulomb fields of charged sheets (no D continuity)."""
    m = len(th)
    bound = np.zeros((m + 1, m))        # sheet charge = bound @ P + free
    for i in range(m):
        bound[i, i] -= 1
        bound[i + 1, i] += 1
    free = np.zeros(m + 1)
    free[0], free[-1] = plate_charge, -plate_charge
    side = np.where(np.arange(m + 1)[None, :] <= np.arange(m)[:, None], 1, -1)
    coulomb = side / (2 * EPS)
    chi = np.diag(EPS * (ks - 1))
    field = np.linalg.solve(np.eye(m) - coulomb @ bound @ chi, coulomb @ free)
    return field, bound @ (chi @ field)


def mesh(th, ks, n=100):
    h = np.repeat(th / n, n)
    return np.concatenate(([0.0], np.cumsum(h))), np.repeat(ks, n)


def field_solve(nodes, k, radial=False):
    """Finite elements for div(k grad phi)=0; returns flux at 1 V."""
    g = k / np.diff(nodes)
    if radial:
        g = g * (nodes[1:] + nodes[:-1]) / 2
    ab = np.zeros((3, len(g) - 1), dtype=g.dtype)
    ab[1] = g[:-1] + g[1:]
    ab[0, 1:] = -g[1:-1]
    ab[2, :-1] = -g[1:-1]
    rhs = np.zeros(len(g) - 1, dtype=g.dtype)
    rhs[0] = g[0]
    phi = solve_banded((1, 1), ab, rhs)
    return g[0] * (1 - phi[0])


# --- repeat number, order and arbitrary division ---
C_sheet, fields, inner_charge, moments = {}, {}, {}, {}
for n in repeats:
    th, ks = stack(n)
    e, _ = sheet_model(th, ks)
    C_sheet[n] = 1 / (e @ th)
    e, b = sheet_model(th, ks, C_sheet[n] * bias)
    fields[n], inner_charge[n] = e, b[1:-1]
    moments[n] = np.sum(EPS * (ks - 1) * e * th)
    assert abs(C_sheet[n] / C_series - 1) < 1e-9
    assert abs(EPS * field_solve(*mesh(th, ks)) / C_series - 1) < 1e-7
th_zaz, k_zaz = np.array([t1 / 2, t2, t1 / 2]), np.array([k1, k2, k1])
C_zaz = 1 / (sheet_model(th_zaz, k_zaz)[0] @ th_zaz)
assert abs(C_zaz / C_series - 1) < 1e-9
for _ in range(10):
    p1 = t1 * rng.dirichlet(np.ones(rng.integers(2, 9)))
    p2 = t2 * rng.dirichlet(np.ones(rng.integers(2, 9)))
    th = np.concatenate((p1, p2))
    ks = np.concatenate((np.full(len(p1), k1), np.full(len(p2), k2)))
    order = rng.permutation(len(th))
    th, ks = th[order], ks[order]
    assert abs(1 / (sheet_model(th, ks)[0] @ th) / C_series - 1) < 1e-9

# --- bound charge: same size, alternating sign, same total dipole ---
D = C_series * bias
sigma_b = D * (1 / k2 - 1 / k1)
for n in repeats:
    signs = (-1.0) ** np.arange(2 * n - 1)
    assert np.allclose(inner_charge[n], sigma_b * signs, rtol=1e-8)
    assert abs(moments[n] / moments[1] - 1) < 1e-9
    vacuum_voltage = D * (t1 + t2) / EPS
    assert abs(vacuum_voltage - moments[n] / EPS - bias) < 1e-8


# --- two-dimensional field: planar layering is the lower bound ---
def grid_capacitance(k, h):
    nz, nx = k.shape
    idx = np.arange(nz * nx).reshape(nz, nx)
    right, idr = np.roll(k, -1, axis=1), np.roll(idx, -1, axis=1)
    gv = 2 * k[:-1] * k[1:] / (k[:-1] + k[1:])
    gl = 2 * k * right / (k + right)
    i = np.concatenate((idx[:-1].ravel(), idx.ravel()))
    j = np.concatenate((idx[1:].ravel(), idr.ravel()))
    g = np.concatenate((gv.ravel(), gl.ravel()))
    rows, cols = np.concatenate((i, j, i, j)), np.concatenate((i, j, j, i))
    a = coo_matrix((np.concatenate((g, g, -g, -g)), (rows, cols)),
                   shape=(nz * nx, nz * nx))
    plate, rhs = np.zeros((nz, nx)), np.zeros((nz, nx))
    plate[0] += 2 * k[0]
    plate[-1] += 2 * k[-1]
    rhs[0] = 2 * k[0]
    phi = spsolve((a + diags(plate.ravel())).tocsc(), rhs.ravel())
    return EPS * np.sum(2 * k[0] * (1 - phi[:nx])) / (nx * h)


def islands(h):
    k = np.full((round(7 / h), round(4 / h)), k1)
    k[round(2.5 / h):round(4.5 / h), :round(2 / h)] = k2
    return k


th4, ks4 = stack(4)
column = np.repeat(ks4, np.rint(th4 / 0.125).astype(int))
planar = np.tile(column[:, None], (1, 32))
assert abs(grid_capacitance(planar, 0.125) / C_series - 1) < 1e-8
for _ in range(3):
    mixed = rng.permutation(planar.ravel()).reshape(planar.shape)
    assert grid_capacitance(mixed, 0.125) > C_series
C_coarse = grid_capacitance(islands(0.125), 0.125)
C_island = grid_capacitance(islands(0.0625), 0.0625)
C_columns = EPS * 0.5 * (k1 / 7 + 1 / (5 / k1 + 2 / k2))
assert abs(C_coarse / C_island - 1) < 0.02   # corner fields converge slowly
assert C_island > C_columns > C_series

# --- leaky layers: low-frequency rise, but no dependence on N ---
s1, s2 = 1e-12, 1e-15                  # S/cm, round model values
eps_cm = sc.epsilon_0 / 100            # F/cm
C_low = EPS * (k1*t1/s1**2 + k2*t2/s2**2) / (t1/s1 + t2/s2)**2
tau = eps_cm * (k1/t1 + k2/t2) / (s1/t1 + s2/t2)


def leaky_capacitance(n, omega):
    th, ks = stack(n)
    sig = np.where(ks == k1, s1, s2)
    return EPS * field_solve(*mesh(th, ks - 1j*sig/(omega*eps_cm), 30)).real


for n in repeats:
    assert abs(leaky_capacitance(n, 1e-3 / tau) / C_low - 1) < 1e-4
    assert abs(leaky_capacitance(n, 1 / tau) / ((C_low + C_series)/2) - 1) < 1e-5
    assert abs(leaky_capacitance(n, 1e4 / tau) / C_series - 1) < 1e-5

# --- intermixed interfaces: linear permittivity ramp of width w ---
w = 0.2
delta = w * (np.log(k1/k2)/(k1 - k2) - (1/k1 + 1/k2)/2)
C_mix = {}
for n in repeats:
    th, ks = stack(n)
    z = np.cumsum(th)[:-1]
    xp = np.column_stack((z - w/2, z + w/2)).ravel()
    fp = np.column_stack((ks[:-1], ks[1:])).ravel()
    nodes = np.linspace(0, t1 + t2, 7001)
    profile = np.interp((nodes[1:] + nodes[:-1])/2, xp, fp)
    C_mix[n] = EPS * field_solve(nodes, profile)
    assert abs(C_mix[n] / (EPS/(S + (2*n - 1)*delta)) - 1) < 2e-5
assert delta < 0 and C_mix[1] < C_mix[2] < C_mix[4]
k_amorphous = 20.0
C_amorphous = EPS / (t1/k_amorphous + t2/k2)

# --- cylindrical electrodes: order and N matter through geometry ---
r0 = 10.0


def log_sum(th, ks):
    r = r0 + np.concatenate(([0.0], np.cumsum(th)))
    return np.sum(np.log(r[1:] / r[:-1]) / ks)


line_unit = 2 * np.pi * sc.epsilon_0 * 1e9     # F/m -> fF/um
C_pillar = {}
for first in (False, True):
    for n in repeats:
        th, ks = stack(n, first)
        nodes, kel = mesh(th, ks)
        C_pillar[first, n] = line_unit * field_solve(nodes + r0, kel, True)
        assert abs(C_pillar[first, n]*log_sum(th, ks)/line_unit - 1) < 1e-5
C_limit = line_unit / (S/(t1 + t2) * np.log((r0 + t1 + t2)/r0))
for first in (False, True):
    assert abs(line_unit/log_sum(*stack(400, first))/C_limit - 1) < 1e-3
assert C_pillar[False, 1] > C_pillar[False, 4] > C_limit
assert C_pillar[True, 1] < C_pillar[True, 4] < C_limit

# --- electrode screening, free-electron Thomas-Fermi estimate ---
n_metal = 5e28                         # 1/m3, rough value for TiN


def density(energy):
    return (2*sc.m_e*energy)**1.5 / (3*np.pi**2*sc.hbar**3)


E_F = sc.hbar**2 * (3*np.pi**2*n_metal)**(2/3) / (2*sc.m_e)
dos = 1.5 * n_metal / E_F
dE = 1e-4 * E_F
assert abs((density(E_F+dE) - density(E_F-dE))/(2*dE)/dos - 1) < 1e-6
screen = np.sqrt(sc.epsilon_0/(sc.e**2*dos)) * 1e9
x = np.linspace(0, 15, 200)
sol = solve_bvp(lambda x, y: np.vstack((y[1], y[0])),
                lambda a, b: np.array([a[1] + 1, b[0]]),
                x, np.vstack((np.exp(-x), -np.exp(-x))), tol=1e-6)
assert sol.success and abs(sol.y[0, 0] - 1) < 1e-4  # drop = field * length
C_screen = EPS / (S + 2*screen)

# --- ideal-barrier current: WKB transmission and thermal supply ---
temperature, refresh = 358.0, 0.064
phi1, phi2, mass = 1.5, 2.8, 0.3       # eV, eV, electron masses; rough
kT = sc.k * temperature / sc.e
step = 0.001
energy = np.arange(-2, 4, step) + step/2


def emitted_current(transmission):
    supply = np.logaddexp(0, -energy/kT) - np.logaddexp(0, -(energy+bias)/kT)
    pre = sc.e*sc.m_e*kT*sc.e**2 / (2*np.pi**2*sc.hbar**3)
    return pre * np.sum(transmission*supply) * step * 1e-4   # A/cm2


richardson = 4*np.pi*sc.m_e*sc.k**2*sc.e/sc.h**3 * 1e-4
thermionic = (richardson*temperature**2*np.exp(-phi1/kT)
              * (1 - np.exp(-bias/kT)))
assert abs(emitted_current((energy > phi1)*1.0)/thermionic - 1) < 0.01
J = {}
for n in repeats:
    th, ks = stack(n)
    nodes, kel = mesh(th, ks, 80)
    dz = np.diff(nodes)
    drop = bias/S/kel * dz
    barrier = np.where(kel == k1, phi1, phi2) - (np.cumsum(drop) - drop/2)
    excess = np.maximum(barrier[None, :] - energy[:, None], 0)
    kappa = np.sqrt(2*mass*sc.m_e*sc.e*excess)/sc.hbar * 1e-9
    J[n] = emitted_current(np.exp(-2*kappa @ dz))
    assert J[n]*refresh/(D*1e-6) < 1e-3

E1, E2 = fields[1] * 10                 # MV/cm
breakdown = 8.0                        # MV/cm, rough for thin Al2O3
assert E2 < breakdown
alumina_density = 3.0                  # g/cm3, rough for a deposited film
molar_mass = 2*26.98 + 3*16.00
unit_size = (molar_mass/(alumina_density*sc.N_A))**(1/3) * 1e7


def pct(c, ref=C_series):
    return 100 * (c/ref - 1)


print(f"ZrO2 total thickness {t1:.1f} nm, permittivity {k1:.0f}")
print(f"Al2O3 total thickness {t2:.1f} nm, permittivity {k2:.0f}")
print(f"ZrO2 term t1/k1 = {t1/k1:.4f} nm; Al2O3 term t2/k2 = {t2/k2:.4f} nm")
print(f"Series sum S = {S:.4f} nm; formula C/A = {C_series:.4f} uF/cm2")
print(f"Effective permittivity {(t1+t2)/S:.2f}")
print(f"Equivalent SiO2 thickness (k=3.9) {3.9*S:.3f} nm")
for n in repeats:
    print(f"N={n}: sublayers {t1/n:.2f} and {t2/n:.2f} nm; "
          f"sheet-model C/A {C_sheet[n]:.4f} uF/cm2")
    print(f"N={n}: one ZrO2 sublayer {n*EPS*k1/t1:.3f}, "
          f"one Al2O3 sublayer {n*EPS*k2/t2:.3f} uF/cm2")
print(f"ZrO2/Al2O3/ZrO2 order: C/A {C_zaz:.4f} uF/cm2")
print(f"Bias {bias:.2f} V; plate charge {D:.4f} uC/cm2")
print(f"Field in ZrO2 {E1:.3f}, in Al2O3 {E2:.3f} MV/cm")
print(f"Rough Al2O3 breakdown field {breakdown:.0f} MV/cm")
print(f"Bound charge per inner interface, size {sigma_b:.4f} uC/cm2")
for n in repeats:
    print(f"N={n}: inner interfaces {len(inner_charge[n])}, "
          f"sum of sizes {np.abs(inner_charge[n]).sum():.4f} uC/cm2, "
          f"integral of P {moments[n]:.4f} uC/cm2 nm")
print("Islands: Al2O3 2 nm thick, 2 nm wide, lateral period 4 nm")
print(f"Islands: C/A {C_island:.3f} uF/cm2 ({pct(C_island):+.1f} %); "
      f"grid change {abs(pct(C_coarse, C_island)):.2f} %")
print(f"Islands, separate-column bound {C_columns:.3f} uF/cm2")
print(f"Model conductivities ZrO2 {s1:.0e}, Al2O3 {s2:.0e} S/cm")
print(f"Leaky stack: low-frequency C/A {C_low:.3f} uF/cm2, all N")
print(f"Relaxation time {tau:.2f} s; crossover {1/(2*np.pi*tau):.4f} Hz")
print(f"Mixed width {w:.1f} nm; change of S per interface {delta:.5f} nm")
for n in repeats:
    print(f"N={n}, mixed interfaces: C/A {C_mix[n]:.3f} uF/cm2 "
          f"({pct(C_mix[n]):+.1f} %)")
print(f"Amorphous ZrO2, permittivity {k_amorphous:.0f}: C/A "
      f"{C_amorphous:.3f} uF/cm2 ({pct(C_amorphous):+.1f} %)")
print(f"Pillar inner radius {r0:.0f} nm")
for n in repeats:
    print(f"N={n}, pillar: ZrO2 inside {C_pillar[False, n]:.3f}, "
          f"Al2O3 inside {C_pillar[True, n]:.3f} fF/um")
print(f"Pillar, many-repeat limit {C_limit:.3f} fF/um")
print(f"Metal electron density {n_metal*1e-6:.0e} cm^-3; "
      f"screening length {screen:.4f} nm")
print(f"With two screened electrodes: C/A {C_screen:.3f} uF/cm2 "
      f"({pct(C_screen):+.1f} %)")
print(f"Barriers {phi1:.1f} and {phi2:.1f} eV, mass {mass:.1f} m_e, "
      f"temperature {temperature:.0f} K")
for n in repeats:
    print(f"N={n}: ideal-barrier current {J[n]:.1e} A/cm2; charge "
          f"fraction lost in {refresh*1e3:.0f} ms {J[n]*refresh/(D*1e-6):.1e}")
print(f"Al2O3 film density {alumina_density:.1f} g/cm3; "
      f"formula-unit size {unit_size:.2f} nm")
print("all assertions hold")
```

It prints:

```
ZrO2 total thickness 6.0 nm, permittivity 38
Al2O3 total thickness 1.0 nm, permittivity 9
ZrO2 term t1/k1 = 0.1579 nm; Al2O3 term t2/k2 = 0.1111 nm
Series sum S = 0.2690 nm; formula C/A = 3.2914 uF/cm2
Effective permittivity 26.02
Equivalent SiO2 thickness (k=3.9) 1.049 nm
N=1: sublayers 6.00 and 1.00 nm; sheet-model C/A 3.2914 uF/cm2
N=1: one ZrO2 sublayer 5.608, one Al2O3 sublayer 7.969 uF/cm2
N=2: sublayers 3.00 and 0.50 nm; sheet-model C/A 3.2914 uF/cm2
N=2: one ZrO2 sublayer 11.215, one Al2O3 sublayer 15.938 uF/cm2
N=4: sublayers 1.50 and 0.25 nm; sheet-model C/A 3.2914 uF/cm2
N=4: one ZrO2 sublayer 22.431, one Al2O3 sublayer 31.875 uF/cm2
ZrO2/Al2O3/ZrO2 order: C/A 3.2914 uF/cm2
Bias 0.55 V; plate charge 1.8103 uC/cm2
Field in ZrO2 0.538, in Al2O3 2.272 MV/cm
Rough Al2O3 breakdown field 8 MV/cm
Bound charge per inner interface, size 0.1535 uC/cm2
N=1: inner interfaces 1, sum of sizes 0.1535 uC/cm2, integral of P 12.1851 uC/cm2 nm
N=2: inner interfaces 3, sum of sizes 0.4605 uC/cm2, integral of P 12.1851 uC/cm2 nm
N=4: inner interfaces 7, sum of sizes 1.0745 uC/cm2, integral of P 12.1851 uC/cm2 nm
Islands: Al2O3 2 nm thick, 2 nm wide, lateral period 4 nm
Islands: C/A 3.949 uF/cm2 (+20.0 %); grid change 0.06 %
Islands, separate-column bound 3.655 uF/cm2
Model conductivities ZrO2 1e-12, Al2O3 1e-15 S/cm
Leaky stack: low-frequency C/A 7.874 uF/cm2, all N
Relaxation time 8.10 s; crossover 0.0197 Hz
Mixed width 0.2 nm; change of S per interface -0.00381 nm
N=1, mixed interfaces: C/A 3.339 uF/cm2 (+1.4 %)
N=2, mixed interfaces: C/A 3.437 uF/cm2 (+4.4 %)
N=4, mixed interfaces: C/A 3.654 uF/cm2 (+11.0 %)
Amorphous ZrO2, permittivity 20: C/A 2.154 uF/cm2 (-34.6 %)
Pillar inner radius 10 nm
N=1, pillar: ZrO2 inside 2.912, Al2O3 inside 2.524 fF/um
N=2, pillar: ZrO2 inside 2.825, Al2O3 inside 2.626 fF/um
N=4, pillar: ZrO2 inside 2.777, Al2O3 inside 2.678 fF/um
Pillar, many-repeat limit 2.728 fF/um
Metal electron density 5e+22 cm^-3; screening length 0.0604 nm
With two screened electrodes: C/A 2.272 uF/cm2 (-31.0 %)
Barriers 1.5 and 2.8 eV, mass 0.3 m_e, temperature 358 K
N=1: ideal-barrier current 2.2e-13 A/cm2; charge fraction lost in 64 ms 7.9e-09
N=2: ideal-barrier current 4.5e-13 A/cm2; charge fraction lost in 64 ms 1.6e-08
N=4: ideal-barrier current 6.5e-13 A/cm2; charge fraction lost in 64 ms 2.3e-08
Al2O3 film density 3.0 g/cm3; formula-unit size 0.38 nm
all assertions hold
```
